# Charge Transport Through a Wide, Short Graphene Strip at Neutrality: a program that tests the result

```python
# Result under test: a wide, short, clean graphene strip at its Dirac point,
# between heavily doped leads, has G*L/W = 4 e^2/(pi h) and Fano factor 1/3.
# L: length along the current; W: width; q: transverse wave number;
# T: transmission of one mode; kappa: (energy - Dirac point)/(hbar v);
# k_lead: Fermi wave number of the leads; F = sum T(1-T) / sum T.
# Tests use L = 1 or lattice units; the worked example uses nm and eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm, eigvalsh
from scipy.special import expit

sigma_x = np.array([[0, 1], [1, 0]], complex)
sigma_y = np.array([[0, -1j], [1j, 0]])
sigma_z = np.diag([1.0, -1.0]).astype(complex)


def transmission(q, slices, k_lead):
    """Mode matching through slices given as (thickness, kappa)."""
    sin_phi = np.minimum(q / k_lead, 1.0)   # no incident wave beyond k_lead
    cos_phi = np.sqrt(1 - sin_phi**2)
    phase = cos_phi + 1j * sin_phi
    upper, lower = 1.0 + 0j, -np.conj(phase)
    for thickness, kappa in slices:
        s = np.sqrt(q**2 - kappa**2 + 1e-18 + 0j)
        c, h = np.cosh(s * thickness), np.sinh(s * thickness) / s
        upper, lower = ((c + q * h) * upper + 1j * kappa * h * lower,
                        1j * kappa * h * upper + (c - q * h) * lower)
    return np.abs(2 * cos_phi / (lower - phase * upper))**2


def integrated_transmission(q, length, kappa_of_x, k_lead):
    """Integrate the Dirac equation back from a purely transmitted wave."""
    phase = np.exp(1j * np.arcsin(q / k_lead))

    def slope(x, psi):
        return (q * sigma_z + 1j * kappa_of_x(x) * sigma_x) @ psi
    start = np.array([1, phase], complex)
    run = solve_ivp(slope, (length, 0), start, rtol=1e-9, atol=1e-11,
                    max_step=length / 200)
    basis = np.array([[1, 1], [phase, -np.conj(phase)]])
    return 1 / abs(np.linalg.solve(basis, run.y[:, -1])[0])**2


def fano(T):
    return np.sum(T * (1 - T)) / np.sum(T)


# --- transverse modes: massless channel of width 1 inside a large mass ---
wall_mass, box = 100.0, 2.0
m = np.arange(-150, 151)
momentum = 2 * np.pi * m / box
difference = m[:, None] - m[None, :]
outside = np.eye(len(m)) - np.sinc(difference / box) / box
well = np.kron(np.diag(momentum), sigma_y) \
    + wall_mass * np.kron(outside, sigma_z)
levels = eigvalsh(well)
levels = levels[levels > 0][:4]
expected_levels = (np.arange(4) + 0.5) * np.pi
# the finite wall lowers levels by a fraction of order 1/wall_mass
assert np.allclose(levels, expected_levels, rtol=1.5 / wall_mass)

# --- transmission formulas against integration of the Dirac equation ---
for q in (0.3, 1.1, 2.0):
    k = 5.0
    formula = (1 - (q / k)**2) / (np.cosh(q)**2 - (q / k)**2)
    assert abs(integrated_transmission(q, 1, lambda x: 0, k) - formula) < 1e-6
    assert abs(integrated_transmission(q, 1, lambda x: 0, 1e5)
               - 1 / np.cosh(q)**2) < 1e-6
    kappa = 2.7
    k_x = np.sqrt(kappa**2 - q**2)
    formula = 1 / (1 + (q * np.sin(k_x) / k_x)**2)
    assert abs(integrated_transmission(q, 1, lambda x: kappa, 1e5)
               - formula) < 1e-4
    assert abs(transmission(q, [(1, kappa)], 1e5) - formula) < 1e-4

# --- charge variance in the Fock space of two incoming modes ---
q, k = 0.8, 5.0
phase = np.exp(1j * np.arcsin(q / k))
right, left = np.array([1, phase]), np.array([1, -np.conj(phase)])
P = expm(q * sigma_z + 0.6j * sigma_x)
S = np.linalg.solve(np.column_stack([P @ left, -right]),
                    np.column_stack([-P @ right, left]))
assert np.allclose(S.conj().T @ S, np.eye(2), atol=1e-10)
lowering = np.array([[0, 1], [0, 0]], complex)
from_left = np.kron(lowering, np.eye(2))
from_right = np.kron(sigma_z, lowering)
outgoing = S[1, 0] * from_left + S[1, 1] * from_right
charge = outgoing.conj().T @ outgoing - from_right.conj().T @ from_right
T_mode = abs(S[1, 0])**2
for f_L, f_R in ((1.0, 0.0), (0.8, 0.3), (0.4, 0.4)):
    rho = np.kron(np.diag([1 - f_L, f_L]), np.diag([1 - f_R, f_R]))
    variance = (np.trace(rho @ charge @ charge)
                - np.trace(rho @ charge)**2).real
    formula = T_mode * (f_L * (1 - f_L) + f_R * (1 - f_R)) \
        + T_mode * (1 - T_mode) * (f_L - f_R)**2
    assert abs(variance - formula) < 1e-10


# --- direct mode sums against the Poisson series ---
def direct_modes(aspect):
    n = np.arange(int(30 * aspect) + 5)
    return 1 / np.cosh((n + 0.5) * np.pi / aspect)**2


def poisson_sums(aspect):
    k = np.arange(1, 21)
    terms = (-1.0)**k * 2 * k * aspect**2 / np.sinh(np.pi * k * aspect)
    noise_terms = terms * (1 - 2 * k**2 * aspect**2) / 3
    return (aspect / np.pi + terms.sum(),
            aspect / (3 * np.pi) + noise_terms.sum(), terms.sum())


aspect_rows = []
for aspect in (1.0, 2.0, 4.0):
    T = direct_modes(aspect)
    total, noise, _ = poisson_sums(aspect)
    assert abs(T.sum() - total) < 1e-10
    assert abs((T * (1 - T)).sum() - noise) < 1e-10
    aspect_rows.append((aspect, 4 * T.sum() / aspect, fano(T)))
leading = -4 * np.pi * 4 * np.exp(-4 * np.pi)
assert abs(poisson_sums(4.0)[2] * np.pi / 4 / leading - 1) < 1e-3
T = direct_modes(40.0)
assert abs(4 * T.sum() / 40 - 4 / np.pi) < 1e-10
assert abs(fano(T) - 1 / 3) < 1e-10
integral_2 = quad(lambda u: np.cosh(u)**-2, 0, 30)[0]
integral_4 = quad(lambda u: np.cosh(u)**-4, 0, 30)[0]
assert abs(integral_2 - 1) < 1e-8 and abs(integral_4 - 2 / 3) < 1e-8
third = quad(lambda t: 40 / (2 * np.pi) * t**2 / np.sqrt(1 - t), 0, 1)[0]
assert abs((T**3).sum() / third - 1) < 1e-6
# periodic edges: all integers n, twice the spacing in q
periodic = 1 / np.cosh(2 * np.pi * np.arange(-60, 61) / 10)**2
assert abs(periodic.sum() * np.pi / 10 - 1) < 1e-4
assert abs(fano(periodic) - 1 / 3) < 1e-3

# --- leading correction for finite lead doping ---
lead_coefficient = np.pi**2 / 36 + 1 / 3
K = 40.0
lead_integral = quad(lambda u: (1 - (u / K)**2)
                     / (np.cosh(u)**2 - (u / K)**2), 0, 30,
                     epsabs=1e-11, epsrel=1e-11, limit=200)[0]
assert abs((1 - lead_integral) * K**2 / lead_coefficient - 1) < 0.05

# --- honeycomb lattice: both valleys arise by themselves, spin gives 2 ---
cells, lead_shift, n_theta = 600, 0.1, 200000   # shift in units of hopping
theta = (np.arange(n_theta) + 0.5) * 2 * np.pi / n_theta
t1 = 2 * np.cos(theta / 2)                      # other bond has hopping 1
half_trace = (lead_shift**2 - 1 - t1**2) / (2 * t1)
t1, half_trace = (a[np.abs(half_trace) < 1] for a in (t1, half_trace))
bloch = half_trace + 1j * np.sqrt(1 - half_trace**2)
u_top, u_low = lead_shift / t1, bloch + 1 / t1
growth = (-1 / t1)**cells
wronskian = u_top * np.conj(u_low) - u_low * u_top
matched = u_top * np.conj(u_low) / growth - u_low * growth * u_top
T_lattice = np.abs(wronskian / matched)**2
# cell length is 1.5 bonds, transverse period is sqrt(3) bonds
sigma_lattice = 2 * cells * 1.5 / np.sqrt(3) * T_lattice.sum() / n_theta
fano_lattice = fano(T_lattice)
# remaining error: lead band curvature and finite lead doping
assert abs(sigma_lattice * np.pi / 4 - 1) < 5e-3
assert abs(fano_lattice - 1 / 3) < 5e-3

# --- density of a fourfold degenerate Dirac disc by counting states ---
grid = np.arange(-201, 202)
inside = np.sum(grid[:, None]**2 + grid[None, :]**2 < 200**2)
assert abs(4 * inside / ((2 * np.pi * 200)**2 / np.pi) - 1) < 1e-3

# ---------------- worked example: nm and eV ----------------
L, W, speed, U = 100.0, 1000.0, 1.0e6, 0.3
temperature, bias, ramp, contact = 1.0, 2.0e-3, 5.0, 100.0
hv = const.hbar * speed / const.e * 1e9
kT = const.k * temperature / const.e
quantum = const.e**2 / const.h
q_modes = (np.arange(300) + 0.5) * np.pi / W
T_ideal = 1 / np.cosh(q_modes * L)**2
G = 4 * quantum * T_ideal.sum()
sigma = G * L / W
F_ideal = fano(T_ideal)
assert abs(sigma / (4 * quantum / np.pi) - 1) < 1e-9
assert abs(F_ideal - 1 / 3) < 1e-9


def ratio_and_fano(T):
    return T.sum() / T_ideal.sum(), fano(T)


lead_ratio, lead_fano = ratio_and_fano(
    transmission(q_modes, [(L, 0.0)], U / hv))
steps = 100
edge = [(ramp / steps, U / hv * (1 - (i + 0.5) / steps))
        for i in range(steps)]
ramp_slices = edge + [(L - 2 * ramp, 0.0)] + edge[::-1]
ramp_ratio, ramp_fano = ratio_and_fano(
    transmission(q_modes, ramp_slices, U / hv))


def ramp_kappa(x):
    return U / hv * max(0.0, 1 - min(x, L - x) / ramp)


for q in (0.005, 0.012):
    assert abs(integrated_transmission(q, L, ramp_kappa, U / hv)
               - transmission(q, ramp_slices, U / hv)) < 1e-3

density_rows = []
for density in (1e9, 1e10):
    offset = hv * np.sqrt(np.pi * density * 1e-14)
    T = transmission(q_modes, [(L, offset / hv)], (U + offset) / hv)
    density_rows.append((density, offset) + ratio_and_fano(T))


def energy_modes(energy):
    e = energy[:, None]
    return transmission(q_modes[None, :], [(L, e / hv)], (U + e) / hv)


def current_and_noise(voltage):
    energy = np.linspace(-bias / 2 - 15 * kT, bias / 2 + 15 * kT, 801)
    T = energy_modes(energy)
    f_L = expit(-(energy - voltage / 2) / kT)[:, None]
    f_R = expit(-(energy + voltage / 2) / kT)[:, None]
    step = energy[1] - energy[0]
    noise = T * (f_L * (1 - f_L) + f_R * (1 - f_R)) \
        + T * (1 - T) * (f_L - f_R)**2
    return np.sum(T * (f_L - f_R)) * step, np.sum(noise) * step


current, noise = current_and_noise(bias)
_, thermal_noise = current_and_noise(0.0)
bias_ratio = current / bias / T_ideal.sum()
raw_fano = noise / current
excess_fano = (noise - thermal_noise) / current
kT_room = const.k * 300 / const.e
energy = np.linspace(-10 * kT_room, 10 * kT_room, 2001)
f = expit(-energy / kT_room)
room_ratio = np.sum(energy_modes(energy).sum(axis=1) * f * (1 - f)) \
    * (energy[1] - energy[0]) / kT_room / T_ideal.sum()
R_contacts = 2 * contact / (W * 1e-3)

print("TESTS")
print(f"integral of sech^2, sech^4: {integral_2:.6f}, {integral_4:.6f}")
print("transverse levels x W, wall mass 100/W:", np.round(levels, 4))
print("infinite-mass values (n+1/2)pi:", np.round(expected_levels, 4))
for aspect, s, F in aspect_rows:
    print(f"W/L = {aspect:.0f}: GL/W = {s:.6f} e^2/h, F = {F:.6f}")
print(f"lattice strip: {cells} cells, lead shift {lead_shift} hopping")
print(f"lattice GL/W = {sigma_lattice:.5f} e^2/h, F = {fano_lattice:.5f}")
print("EXAMPLE INPUTS")
print(f"L = {L:.0f} nm, W = {W:.0f} nm, v = {speed:.1e} m/s")
print(f"lead doping = {U:.2f} eV, temperature = {temperature:.1f} K")
print(f"bias energy eV = {bias:.4f} eV, kT = {kT:.3e} eV")
print(f"hbar v = {hv:.5f} eV nm, hbar v/L = {hv / L:.6f} eV")
print("IDEAL RESULTS")
print("T_0 to T_5:", np.round(T_ideal[:6], 5))
print(f"modes with T > 1/2, per spin and valley: {np.sum(T_ideal > 0.5)}")
print(f"sum T = {T_ideal.sum():.6f}, sum T^2 = {(T_ideal**2).sum():.6f}")
print(f"G = {G * 1e6:.3f} uS, R = {1 / G:.2f} ohm")
print(f"GL/W = {sigma / quantum:.6f} e^2/h = {sigma * 1e6:.3f} uS")
print(f"GL/W in atomic units = {sigma * const.hbar / const.e**2:.6f}")
print(f"Fano factor = {F_ideal:.6f}")
print(f"relative finite-width correction = "
      f"{poisson_sums(W / L)[2] * np.pi * L / W:.2e}")
print("NEGLECTED EFFECTS, finite lead doping in all but contacts; ratio = G/G_ideal")
print(f"k_lead L = {U * L / hv:.3f}; finite lead doping:")
print(f"  ratio = {lead_ratio:.6f}, F = {lead_fano:.6f}")
print(f"  leading-order ratio = "
      f"{1 - lead_coefficient / (U * L / hv)**2:.6f}")
print(f"doping ramp of {ramp:.0f} nm inside each end:")
print(f"  ratio = {ramp_ratio:.4f}, F = {ramp_fano:.4f}")
for density, offset, ratio, F in density_rows:
    print(f"density {density:.0e} cm^-2: offset = {offset:.5f} eV")
    print(f"  ratio = {ratio:.4f}, F = {F:.4f}")
print(f"finite bias and temperature: ratio = {bias_ratio:.4f}")
print(f"  total noise/(2eI) = {raw_fano:.4f}")
print(f"  after subtracting zero-bias noise = {excess_fano:.4f}")
print(f"300 K: kT = {kT_room:.5f} eV, ballistic ratio = {room_ratio:.3f}")
print(f"contacts, {contact:.0f} ohm um each: {R_contacts:.1f} ohm in all")
print(f"  ratio with contacts in series = {1 / (1 + G * R_contacts):.4f}")
print("success")
```

Printed output:

```
TESTS
integral of sech^2, sech^4: 1.000000, 0.666667
transverse levels x W, wall mass 100/W: [ 1.5553  4.6657  7.7763 10.8866]
infinite-mass values (n+1/2)pi: [ 1.5708  4.7124  7.854  10.9956]
W/L = 1: GL/W = 0.636620 e^2/h, F = 0.841490
W/L = 2: GL/W = 1.213704 e^2/h, F = 0.462681
W/L = 4: GL/W = 1.273016 e^2/h, F = 0.335203
lattice strip: 600 cells, lead shift 0.1 hopping
lattice GL/W = 1.27197 e^2/h, F = 0.33340
EXAMPLE INPUTS
L = 100 nm, W = 1000 nm, v = 1.0e+06 m/s
lead doping = 0.30 eV, temperature = 1.0 K
bias energy eV = 0.0020 eV, kT = 8.617e-05 eV
hbar v = 0.65821 eV nm, hbar v/L = 0.006582 eV
IDEAL RESULTS
T_0 to T_5: [0.97573 0.8071  0.56993 0.35946 0.21096 0.11865]
modes with T > 1/2, per spin and valley: 3
sum T = 3.183099, sum T^2 = 2.122066
G = 493.259 uS, R = 2027.33 ohm
GL/W = 1.273240 e^2/h = 49.326 uS
GL/W in atomic units = 0.202642
Fano factor = 0.333333
relative finite-width correction = -2.85e-12
NEGLECTED EFFECTS, finite lead doping in all but contacts; ratio = G/G_ideal
k_lead L = 45.578; finite lead doping:
  ratio = 0.999708, F = 0.333244
  leading-order ratio = 0.999708
doping ramp of 5 nm inside each end:
  ratio = 1.0600, F = 0.3330
density 1e+09 cm^-2: offset = 0.00369 eV
  ratio = 1.0402, F = 0.3266
density 1e+10 cm^-2: offset = 0.01167 eV
  ratio = 1.3937, F = 0.2687
finite bias and temperature: ratio = 1.0005
  total noise/(2eI) = 0.3907
  after subtracting zero-bias noise = 0.3046
300 K: kT = 0.02585 eV, ballistic ratio = 4.277
contacts, 100 ohm um each: 200.0 ohm in all
  ratio with contacts in series = 0.9102
success
```
